# Zero cycle-averaged velocity in a sinusoidally driven cosine band

## Problem

An electron moves without collisions in a single band of width $W$ and spatial period $d$,

$$E(k)=\frac{W}{2}\left(1-\cos kd\right),$$

under a uniform field along the band axis, $F(t)=F_0\cos(\omega t+\phi)$, with no static part. At $t=0$ its wavevector is $k_0$. Use atomic units, in which the electron has charge $-1$, and define the Bloch modulation index $\beta=F_0d/\omega$.

(a) Find the velocity $\bar v$ averaged over one full cycle.

(b) Find the smallest $\beta>0$ at which $\bar v=0$ for every $k_0$. Does the answer depend on $\phi$? Is the electron then at rest?

(c) Suppose that the electron is launched with the same $k_0$ after each collision, and that collisions occur at a constant rate $1/\tau$. What fraction of its field-free velocity remains on average?

(d) A GaN/AlGaN superlattice has 2.5 nm wells and 2.5 nm barriers and is driven at 5 THz. Take a barrier height of 0.3 eV and an effective mass of 0.2 electron masses, both rough typical values. Find the field that meets the condition of (b), and judge how well the model holds.

## Solution

### (a) The motion and its average

The force on charge $-1$ is $-F$, so the acceleration law in a single band reads

$$\frac{dk}{dt}=-F_0\cos(\omega t+\phi).$$

Integrating from $0$ to $t$ and multiplying by $d$ gives

$$kd=k_0d-\beta\left[\sin(\omega t+\phi)-\sin\phi\right].$$

The bracket returns to zero after each cycle because the field has zero mean. A static field would add a term growing linearly in time, and the result below would no longer apply.

The group velocity is the slope of the band:

$$v=\frac{dE}{dk}=v_m\sin kd,\qquad v_m=\frac{Wd}{2}.$$

Collect the constants in $K=k_0d+\beta\sin\phi$ and write $\theta=\omega t+\phi$. Then

$$v=v_m\sin(K-\beta\sin\theta)=v_m\left[\sin K\cos(\beta\sin\theta)-\cos K\sin(\beta\sin\theta)\right].$$

During one cycle $\theta$ advances by $2\pi$. The integrand is periodic, so the average may be taken over $-\pi<\theta<\pi$; angle brackets denote it. The second term is odd in $\theta$ and drops out. What remains is

$$\bar v=v_m\,J_0(\beta)\sin(k_0d+\beta\sin\phi),\qquad J_0(\beta)=\langle\cos(\beta\sin\theta)\rangle .$$

This average is the Bessel function of order zero. To evaluate it, expand the cosine:

$$J_0(\beta)=\sum_{m=0}^{\infty}\frac{(-1)^m\beta^{2m}}{(2m)!}\,I_m,\qquad I_m=\langle\sin^{2m}\theta\rangle .$$

The series converges uniformly in $\theta$, so it may be averaged term by term. For $m\ge1$, integrate by parts with $\sin\theta=-d(\cos\theta)/d\theta$. The boundary terms cancel by periodicity:

$$I_m=(2m-1)\langle\sin^{2m-2}\theta\cos^2\theta\rangle=(2m-1)(I_{m-1}-I_m).$$

Hence $I_m=\frac{2m-1}{2m}I_{m-1}$. With $I_0=1$,

$$I_m=\prod_{j=1}^{m}\frac{(2j-1)(2j)}{(2j)^2}=\frac{(2m)!}{4^m(m!)^2},$$

and therefore

$$J_0(\beta)=\sum_{m=0}^{\infty}\frac{(-1)^m}{(m!)^2}\left(\frac{\beta}{2}\right)^{2m}.$$

For a weak field $J_0\to1$ and $\bar v\to v_m\sin k_0d$, the field-free velocity. To first order in $\beta$ there is also a term $v_m\beta\sin\phi\cos k_0d$. It arises because a launch at nonzero $\sin\phi$ displaces the centre of the oscillation in $k$ away from $k_0$.

As a test of the formula, the equations of motion were integrated numerically for $W=0.01$, $d=10$, $\omega=0.002$ (atomic units), with $\beta=1.3$, $2.4048$ and $5$, $\phi=0$ and $0.7$, and five values of $k_0$ for each pair. The largest disagreement in $\bar v$ was $1.0\times10^{-9}\,v_m$.

### (b) The condition for every wavevector

If $J_0(\beta)=0$, then $\bar v=0$ whatever $k_0$ and $\phi$ are. Conversely, for any $\phi$ one can choose $k_0$ so that $\sin K=1$. Requiring zero average for every $k_0$ thus forces $J_0(\beta)=0$. At other indices the average vanishes only where $\sin K=0$.

To find the first zero, differentiate the angular average:

$$J_0'(\beta)=-\langle\sin\theta\,\sin(\beta\sin\theta)\rangle .$$

For $0<\beta<\pi$ the argument $\beta\sin\theta$ lies between $-\pi$ and $\pi$, so its sine has the same sign as $\sin\theta$. The product is nonnegative, and $J_0$ falls steadily from $J_0(0)=1$. It can cross zero at most once in this interval. The series gives

$$J_0(2.404)=4.287\times10^{-4},\qquad J_0(2.405)=-9.06\times10^{-5}.$$

The crossing lies between these points. Linear interpolation gives

$$\beta_1\simeq2.404+0.001\times\frac{4.287}{4.287+0.906}=2.4048,$$

in agreement with the numerical root $2.404826$. Rounded to three decimals, this is 2.405. Used literally, the rounded value leaves an average of up to $9.1\times10^{-5}\,v_m$.

The electron is not at rest. It moves forward and backward by equal amounts, so its displacement over a complete cycle is zero. Over an incomplete cycle the displacement need not vanish, but it remains bounded.

The mean energy shows the same effect. Expanding $\cos(K-\beta\sin\theta)$ and again dropping the odd term,

$$\langle E\rangle=\frac W2\left[1-J_0(\beta)\cos K\right].$$

At $\beta_1$ this equals $W/2$ for every $k_0$. The cycle-averaged band is flat, although the instantaneous band keeps its full width.

### (c) Finite lifetime

At a constant collision rate, launches occur at all phases $\phi$ with equal weight. The time $s$ since the last collision has the probability density $e^{-s/\tau}/\tau$. For given $s$ and $\phi$,

$$v=v_m\sin\left(k_0d-\beta[\sin(\phi+\omega s)-\sin\phi]\right).$$

Define Fourier coefficients by $e^{i\beta\sin\theta}=\sum_nJ_n(\beta)e^{in\theta}$, with $n$ running over all integers. Replacing $\theta$ by $-\theta$ in the integral for $J_n$ shows that $J_n$ is real. Replacing $\theta$ by $\pi-\theta$ shows that $J_{-n}=(-1)^nJ_n$. The average over launch phase, denoted by a subscript, is

$$\left\langle e^{-i\beta\sin(\phi+\omega s)}e^{i\beta\sin\phi}\right\rangle_\phi=\sum_nJ_n^2e^{-in\omega s}=\sum_nJ_n^2\cos n\omega s .$$

Only equal indices survive the average, and the sine parts of $n$ and $-n$ cancel. Since this quantity is real, the phase-averaged velocity is $v_m\sin k_0d$ times the sum. Finally,

$$\int_0^\infty\frac{ds}{\tau}\,e^{-s/\tau}\cos n\omega s=\frac1{1+n^2\omega^2\tau^2},$$

so the remaining fraction is

$$R=\sum_{n=-\infty}^{\infty}\frac{J_n^2(\beta)}{1+n^2\omega^2\tau^2}.$$

For $\omega\tau\to\infty$ only $J_0^2$ remains, and it vanishes at $\beta_1$. For $\omega\tau\to0$ at fixed $\beta$ the sum becomes $\sum_nJ_n^2=\langle|e^{i\beta\sin\theta}|^2\rangle=1$: collisions interrupt the motion before the field has changed $k$.

$R$ measures the memory of a chosen launch wavevector. It is not a device current, which also requires the distribution of $k_0$ after collisions.

### (d) The superlattice

Diagonalizing the periodic well-and-barrier potential gives a lowest miniband whose first harmonic corresponds to $W=0.01963$ eV. These digits, and those of quantities computed from $W$ below, hold for exactly the stated inputs; because the barrier height and mass are rough, a real structure may differ already in the first figure. The period is $d=5.0$ nm. The drive has period $T=200$ fs and photon energy $\hbar\omega=0.02068$ eV.

In ordinary units $\beta=eF_0d/(\hbar\omega)$, so

$$F_0=\frac{2.4048\times0.02068\ \text{eV}}{e\times5.0\ \text{nm}}=0.00995\ \text{V/nm}=0.0995\ \text{MV/cm}.$$

The corresponding force is $0.000995$ eV/Å. The peak velocity of the cosine band is

$$v_m=\frac{Wd}{2\hbar}=\frac{W}{\hbar\omega}\frac{\pi d}{T}=\frac{0.01963}{0.02068}\times\frac{\pi\times5.0\ \text{nm}}{200\ \text{fs}}=7.46\times10^6\ \text{cm/s}.$$

With structure and frequency held fixed, half this field still permits an average of up to $0.67\,v_m$, or $5.0\times10^6$ cm/s. At the full field the model average is zero within rounding error. The largest peak-to-peak excursion found over the cosine band is 5.6 nm (5.7 nm for the computed miniband with its higher harmonics), slightly more than one superlattice period.

**The band.** A real miniband contains higher harmonics, $E=a_0+\sum_{l\ge1}a_l\cos(lkd)$. Each term can be averaged as in (a), with $\beta$ replaced by $l\beta$:

$$\bar v=-d\sum_{l\ge1}l\,a_l\,J_0(l\beta)\sin(lK).$$

Setting $J_0(\beta)=0$ removes the first term but does not in general remove the others. Here $a_2/a_1=-0.051$. For a field that starts from zero, averaging the computed miniband velocity leaves up to $0.027\,v_m$ among 24 initial wavevectors.

The single-band model leaves out transitions to higher minibands, so a test beyond it is useful. Solving the time-dependent Schrödinger equation in the full periodic potential, for the same starts, gives a largest average of $0.028\,v_m$. The two largest averages agree within $0.003\,v_m$, the level to which convergence in the time step was checked. This compares only the maxima; at a given initial wavevector the two averages differ by up to $0.010\,v_m$, more than a third of the residual itself. The population in higher minibands after one cycle is $1.4\times10^{-4}$ for these starts, and about 0.6% if the field is switched on at its peak; the smallest gap to the second miniband is 0.18 eV.

**The field.** An amplitude 1% too high leaves up to $0.012\,v_m$. Mobile carriers also alter the field. At $10^{16}$ cm$^{-3}$, with a rough relative permittivity of 9.5 and the band-bottom mass of the cosine band, $2\hbar^2/(Wd^2)=0.31$ electron masses, the plasma frequency is $f_p=0.523$ THz. (The higher harmonics flatten the bottom of the computed miniband: its mass there is about 0.37 to 0.38 electron masses, which would give $f_p\approx0.48$ THz and a factor of 1.009 in place of the 1.011 below.) In linear response, a field normal to the layers is multiplied by

$$\frac1{1-(f_p/f)^2}=\frac1{1-(0.523/5.0)^2}=1.011.$$

If the applied amplitude is not readjusted, this leaves up to $0.014\,v_m$. The figure is an overestimate, because the motion here is not linear in the field. For electrons whose wavevector oscillates about the band bottom, the velocity component at the drive frequency is smaller than the linear value by the factor $2J_1(\beta_1)/\beta_1=0.43$. At 300 K electrons also occupy states away from the band bottom, where the effective mass is larger or negative; this weakens the response further.

**Comparison with a real device.** The collisionless assumption is the weakest one. A rough lifetime of 0.1 ps corresponds, at 0.2 electron masses, to a mobility of 880 cm²/Vs, of the order found in good bulk GaN at room temperature. Interface roughness could make the lifetime across thin layers shorter. The miniband description is itself marginal here: the level broadening $\hbar/\tau=0.0066$ eV is a third of $W$, and $v_m\tau=7.5$ nm is only 1.5 periods. Changing the well width by one monolayer, about 0.28 nm, shifts the miniband centre by 0.012 to 0.015 eV, or 0.6 to 0.7 $W$, so layer-to-layer fluctuations of that size can disrupt the band rather than merely shorten $\tau$. With 0.1 ps, $\omega\tau=3.14$, and only a fraction $e^{-T/\tau}=e^{-2}=0.135$ of launches last a full cycle without a collision. The result of (c) is then $R=0.060$: the launch velocity is strongly suppressed on average, but most flights between collisions end before completing the cycle to which (b) refers.

The thermal energy at 300 K, 0.026 eV, exceeds $W$, so electrons occupy the whole miniband. This does not spoil (b), which holds for each $k_0$, but temperature also affects $\tau$. The field is about 3% of a rough breakdown field of 3 MV/cm. It nevertheless corresponds, for a travelling wave with refractive index $\sqrt{9.5}$, to about 40 MW/cm², which is very large for a continuous 5 THz source, and heating is not included. Nonpolar growth is assumed, so built-in polarization fields along the axis are absent. Layer-dependent mass and coupling to transverse motion are also neglected; a barrier mass of 0.23 in place of 0.2 would lower $W$ to about 0.016 eV, though it leaves the field $F_0$ unchanged. The numerical output lists the main values used here.

## Calculated quantities

```
First zero of J0, modulation index: 2.404826
J0 at pi: -0.3042
Series at 2.404: 4.287e-04
Series at 2.405: -9.056e-05
Largest velocity error, motion vs formula: 1.0e-09 v_max
Well width: 2.5 nm
Barrier width: 2.5 nm
Period d: 5.0 nm
Barrier height (rough): 0.30 eV
Effective mass (rough): 0.20 electron masses
Drive frequency: 5.0 THz
Drive period: 200.0 fs
Photon energy: 0.02068 eV
Cosine-model band width W: 0.01963 eV
Full computed miniband width: 0.01971 eV
Second/first band harmonic: -0.0513
Smallest gap to second miniband: 0.1834 eV
Peak band velocity v_max: 7.456e+06 cm/s
Field amplitude for zero average: 0.0995 MV/cm
Same, as force: 0.000995 eV/angstrom
Largest average at half field: 0.6699 v_max
Same, as velocity: 4.995e+06 cm/s
Largest average at full field: 8.7e-15 v_max
Largest average at index 2.405: 9.1e-05 v_max
Largest average, field 1% high: 0.0124 v_max
Largest peak-to-peak excursion: 5.59 nm
Non-cosine miniband, largest average: 0.0273 v_max
Full wave equation, largest average: 0.0281 v_max
Full wave equation, half field: 0.6665 v_max
Upper-miniband population per cycle: 1.44e-04
Lifetime (rough): 0.10 ps
Mobility for this lifetime and mass: 879 cm2/Vs
omega*tau: 3.142
Chance of a full cycle without collision: 0.135
Launch velocity left with collisions: 0.0597
Carrier density: 1.0e+16 cm^-3
Relative permittivity (rough): 9.5
Miniband-bottom mass: 0.311 electron masses
Plasma frequency: 0.523 THz
Field change by plasma, linear: 1.11 %
Largest average from that change: 0.0137 v_max
Breakdown field (rough): 3 MV/cm
Field amplitude / breakdown field: 0.033
Thermal energy at 300 K: 0.02585 eV
```
